\section*{Is the soft bath really classical? The energy-gap law for a trap pair in a gate oxide}

The energy-gap law for electron transfer deep in the inverted region treats the soft vibrations as classical. I drop that assumption here, derive the first correction, and evaluate it for an electron that moves from one point defect to another in a model gate oxide.

\subsection*{Conventions and premises}

The donor and acceptor states are coupled by a constant matrix element $V$, and I work to second order in $V$. All modes are harmonic, with the same frequencies in both states and displaced minima. $\Delta G<0$ is the energy of the acceptor minimum relative to the donor minimum. With equal frequencies this is also the free-energy difference.

One stiff mode has frequency $\omega$ and Huang--Rhys factor $S$, and it starts in its lowest level. The soft modes $j$ have frequencies $\Omega_j$, factors $S_j$ and thermal occupations $n_j$ at temperature $T$. I write $k_B$ for Boltzmann's constant and $k$ for the rate, and define
\begin{equation}
\lambda_s=\sum_j S_j\hbar\Omega_j,\qquad E=|\Delta G|-\lambda_s>0 .
\end{equation}
So $\lambda_s$ is the reorganisation energy of the soft modes, without the stiff mode's share $S\hbar\omega$.

Writing the energy-conserving delta function of the golden rule as a time integral gives
\begin{equation}
k=\frac{V^2}{\hbar^2}\int_{-\infty}^{\infty}\!dt\,
\exp\!\left[\frac{i|\Delta G|t}{\hbar}+S\left(e^{-i\omega t}-1\right)+G(t)\right],
\end{equation}
\begin{equation}
G(t)=\sum_j S_j\left[(n_j+1)(e^{-i\Omega_jt}-1)+n_j(e^{i\Omega_jt}-1)\right].
\end{equation}
I take the soft spectrum to be dense enough for the integral to converge.

\subsection*{Where the classical assumption enters}

I move the contour to imaginary time, $t=iy/\omega$. The exponent becomes
\begin{equation}
\Phi(y)=-\frac{|\Delta G|}{\hbar\omega}\,y+S(e^{y}-1)+G(y).
\end{equation}
The assumption enters at this point. I let every $\Omega_j$ go to zero while $\lambda_s$ and $T$ stay fixed, and get
\begin{equation}
G(y)\to \frac{\lambda_s}{\hbar\omega}\,y+\frac{\lambda_s k_BT}{(\hbar\omega)^2}\,y^2 .
\end{equation}
The linear term turns $|\Delta G|$ into $E$. The quadratic term is the thermal width of a classical bath with variance $2\lambda_sk_BT$.

Without the quadratic term, $\Phi$ is stationary where $Se^{y}=E/(\hbar\omega)$, that is, at
\begin{equation}
y_0=\ln\frac{E}{S\hbar\omega}=g+1 .
\end{equation}
Along the real-time direction the exponent falls as $-\tfrac12(E/\hbar\omega)\,\omega^2s^2$, where $s$ is the distance from the stationary point. For $E\gg\hbar\omega$ I do the Gaussian integral, and I add the quadratic term to first order, at $y_0$:
\begin{equation}
k=\frac{V^2}{\hbar}\sqrt{\frac{2\pi}{\hbar\omega E}}\;
\exp\!\left[-S-\frac{gE}{\hbar\omega}+\frac{(g+1)^2\lambda_sk_BT}{(\hbar\omega)^2}\right].
\end{equation}
This is the gap law. Without the width term, the exponent has the slope $-(g+1)/(\hbar\omega)$ in $E$. For $E\gg S\hbar\omega$ this slope changes slowly, because $E$ sits inside a logarithm.

The classical limit was taken inside a function of imaginary time. The soft modes are therefore tested at $\Omega_jy_0/\omega$ as well as at $\hbar\Omega_j/k_BT$. A small value of the second ratio does not by itself justify the limit; the first must be small too.

\subsection*{Dropping it}

I go back to the full $G$ and define
\begin{equation}
x_j=\frac{\hbar\Omega_j}{2k_BT},\qquad u_j=\frac{\Omega_j y}{\omega}.
\end{equation}
Since $2n_j+1=\coth x_j$, each mode contributes
\begin{equation}
G_j=S_j\left[\coth x_j(\cosh u_j-1)+\sinh u_j\right]
=S_j\,\frac{\cosh(x_j+u_j)-\cosh x_j}{\sinh x_j}.
\end{equation}
Now let $q_j=(x_j+u_j)^2-x_j^2=u_j(u_j+2x_j)$. Expanding the numerator to fourth order in $x_j$ and $u_j$ together gives
\begin{equation}
\frac{q_j}{2}\left[1+\frac{(x_j+u_j)^2+x_j^2}{12}\right],
\end{equation}
and the denominator is $x_j(1+x_j^2/6)$ to the matching order. In the quotient the corrections combine into $q_j$ itself:
\begin{equation}
G_j=\frac{S_jq_j}{2x_j}\left[1+\frac{q_j}{12}+\dots\right].
\end{equation}
The frequency can be taken out of $q_j$:
\begin{equation}
q_j=(\hbar\Omega_j)^2Q,\qquad
Q=\frac{y}{\hbar\omega}\left(\frac{y}{\hbar\omega}+\frac{1}{k_BT}\right).
\end{equation}
Summing over the modes, I find
\begin{equation}
G=\lambda_sk_BT\,Q+\delta(y)+\dots,\qquad
\delta(y)=\frac{\lambda_sk_BT}{12}\,\langle(\hbar\Omega)^2\rangle\,Q^2,
\end{equation}
where the average weights each mode by its share $S_j\hbar\Omega_j/\lambda_s$ of the reorganisation energy. The first term is the classical result again, and $\delta$ is the first quantum correction.

At a stationary point a small added term changes the exponent by its own value there. The displacement of the point enters at the next order, and so does the change of the Gaussian prefactor in the expansion for large $E/\hbar\omega$. To leading order the correction to the gap law is therefore
\begin{equation}
\delta\ln k=\frac{\lambda_s\langle(\hbar\Omega)^2\rangle(g+1)^2}{12\,k_BT(\hbar\omega)^2}\,
(1+\theta)^2,\qquad \theta=\frac{(g+1)k_BT}{\hbar\omega}.
\end{equation}
It is positive, so the classical bath underestimates the rate at this order.

There is a check on the square. Detailed balance of the soft bath requires $G$ to be unchanged under $y\to-y-\hbar\omega/k_BT$. The full expression has this symmetry, because the replacement turns $x_j+u_j$ into its negative. $Q$ is unchanged as well, so the correction respects detailed balance by itself.

\subsection*{What the three pieces mean}

Multiplying out the square gives $1+2\theta+\theta^2$. The three pieces come from different cumulants of the energy that the soft modes take up.

\begin{itemize}
\item The 1 is the quantum increase of the variance. It follows from replacing $k_BT$ in the Gaussian width by $(\hbar\Omega/2)\coth(\hbar\Omega/2k_BT)$ and expanding.
\item The $2\theta$ is the third cumulant, $\lambda_s\langle(\hbar\Omega)^2\rangle$. It skews the distribution towards large energy uptake, the side that helps an inverted transfer.
\item The $\theta^2$ is the fourth cumulant, $2\lambda_sk_BT\langle(\hbar\Omega)^2\rangle$ to this order.
\end{itemize}

A repair that changes the width alone thus captures a fraction $1/(1+\theta)^2$ of the correction.

\subsection*{Size for the gate-oxide trap pair}

All parameters of the defect pair are assumed model values, so the results belong to the model and not to a particular oxide. I assume $|\Delta G|=$ 1.8 eV, $\lambda_s=$ 0.2 eV, a stiff local mode with $\hbar\omega=$ 160 meV and $S=$ 1, and a coupling $V=$ 0.1 meV. The soft modes share one assumed quantum, $\hbar\Omega=$ 40 meV. The temperature is 300 K.

Then $E=$ 1.60 eV, $g+1=$ 2.30 and $\theta=$ 0.372. The gap law gives a rate of 178 per second. The correction is
\begin{equation}
\delta\ln k=0.402,
\end{equation}
which multiplies the rate by 1.50 and brings it to 266 per second. The increased variance accounts for 53.1 percent of $\delta\ln k$, and the two higher cumulants supply the rest.

The correction grows as the square of the soft quantum. By the same formula it raises the rate by one tenth at $\hbar\Omega=$ 19.5 meV.

If the soft modes have a spread of frequencies, the mean square is what counts. Suppose half of $\lambda_s$ belongs to modes at an assumed 20 meV and half to modes at 40 meV. Then $\delta\ln k=$ 0.251, whereas a single mode at the mean quantum would give 0.226. Replacing a spread by its mean frequency loses part of the correction, because the mean square exceeds the square of the mean.

\subsection*{Consequences for the two slopes}

The gap law is used through its dependence on $E$ and on $T$, so I differentiate the correction with respect to both. I hold $V$, $S$, $\lambda_s$ and all frequencies fixed.

For the gap, $dy_0/dE=1/E$ gives
\begin{equation}
\frac{\partial\,\delta\ln k}{\partial E}=
\frac{2\,\delta\ln k}{(g+1)E}\;\frac{1+2\theta}{1+\theta}.
\end{equation}
This is positive, so the decay of the rate with the gap becomes less steep. In the model it amounts to 0.278 per eV, against the leading slope of magnitude $(g+1)/(\hbar\omega)=$ 14.4 per eV. The ratio is 1.93 percent.

For the temperature, the classical exponent has the slope $(g+1)^2\lambda_sk_B/(\hbar\omega)^2$. Relative to this, the correction contributes
\begin{equation}
-\frac{\langle(\hbar\Omega)^2\rangle}{12(k_BT)^2}\,(1-\theta^2).
\end{equation}
For $\theta<1$, as here, the quantum bath weakens the temperature dependence. The classical slope of $\ln k$ is 0.357 percent per kelvin, and the corrected one is 0.296 percent per kelvin, a reduction of 17.2 percent.

So the assumption matters unequally. In this model the gap slope changes by a smaller fraction than the temperature slope. A coupling $V$ extracted from an absolute rate with the classical formula would come out too large by the factor $\exp(\delta\ln k/2)=$ 1.22, since $k\propto V^2$.

\subsection*{A check by direct summation}

I want to know whether the first-order number survives when neither the expansion in $\Omega$ nor the stationary-point integral is used. For the classical bath the time integral can be done term by term in the number $n$ of stiff quanta:
\begin{equation}
k_{\rm cl}=\frac{2\pi V^2}{\hbar\sqrt{4\pi\lambda_sk_BT}}\sum_{n=0}^{\infty}
\frac{e^{-S}S^n}{n!}\exp\!\left[-\frac{(E-n\hbar\omega)^2}{4\lambda_sk_BT}\right].
\end{equation}
For a bath with the single quantum $\hbar\Omega$, let $S_s=\lambda_s/\hbar\Omega$ and $x=\hbar\Omega/2k_BT$. The generating function of the modified Bessel functions $I_m$ gives the probability that the bath takes up $m$ quanta:
\begin{equation}
W_m=\exp(-S_s\coth x+mx)\;I_{|m|}\!\left(\frac{S_s}{\sinh x}\right).
\end{equation}
The chosen $|\Delta G|$ and $\hbar\omega$ are whole multiples of $\hbar\Omega$. I spread each spectral line evenly over one soft quantum, which stands in for a narrow spread of soft frequencies, and obtain
\begin{equation}
k_{\rm qu}=\frac{2\pi V^2}{\hbar\,\hbar\Omega}\sum_{n=0}^{\infty}\frac{e^{-S}S^n}{n!}\,W_{m(n)},
\qquad m(n)=\frac{|\Delta G|-n\hbar\omega}{\hbar\Omega}.
\end{equation}

The logarithm of $k_{\rm qu}/k_{\rm cl}$ can be compared with $\delta$ at two points. The first is $y_0$, as above. The second is the point $y_1$ where the classical exponent with its width term is stationary:
\begin{equation}
Se^{y_1}+\frac{2\lambda_sk_BT}{(\hbar\omega)^2}\,y_1=\frac{E}{\hbar\omega}.
\end{equation}
In the model $y_1=$ 2.21, below $y_0$. Since $\delta(y)$ increases with $y$ for $y>0$, $\delta(y_1)$ is below $\delta(y_0)$.

\begin{center}
\begin{tabular}{cccc}
$\hbar\Omega$ (meV) & $\delta(y_0)$ & $\delta(y_1)$ & $\ln(k_{\rm qu}/k_{\rm cl})$\\
\hline
20 & 0.101 & 0.0905 & 0.0903\\
40 & 0.402 & 0.362 & 0.356
\end{tabular}
\end{center}

The sums agree with $\delta(y_1)$ to within 3 percent in both rows. At fixed $y_0$, the full $G$ for the larger quantum differs from its classical form by 0.403, which agrees with $\delta(y_0)$ to within 1 percent. The excess of $\delta(y_0)$ over the sum therefore comes mainly from the position of the stationary point, not from the expansion in $\Omega$.

For the trap pair at $\hbar\Omega=$ 40 meV I keep the factor from the sums, $k_{\rm qu}/k_{\rm cl}=$ 1.43, as the size of the quantum effect. The closed formula, with its factor of 1.50, shows where the effect comes from: the variance, skewness and fourth cumulant of the soft bath, combined by detailed balance into one square.